# Bare Band Gap from the High-Temperature Asymptote of an Einstein Oscillator: a program that tests the result

```python
"""
Result under test: a gap E(u) = E0 + g1*u + g2*u^2/2, averaged over a thermal
harmonic oscillator (mass M, frequency w), is E(T) = E0 + A*coth(w/2kT) with
A = g2/(4*M*w). Its T -> infinity linear asymptote meets T = 0 at E0 (bare gap),
whereas the true zero-temperature gap is E0 + A.
Tests use atomic units with kT as the temperature variable.
The example uses eV, angstrom and K, with rough values in the regime of PbTe.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def coth(x):
    return 1.0 / np.tanh(x)


# ---------- test model ----------
M, w, E0, g1, g2 = 2.0, 0.7, 1.3, 0.4, -0.25
A = g2 / (4 * M * w)

# Oscillator diagonalized on a uniform grid (sinc basis)
dx = 0.2
u = np.arange(-55, 56) * dx
diff = np.subtract.outer(np.arange(u.size), np.arange(u.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
H = kinetic / (2 * M * dx**2) + np.diag(0.5 * M * w**2 * u**2)
levels, states = np.linalg.eigh(H)


def grid_average(values, kT):
    weights = np.exp(-(levels - levels[0]) / kT)
    density = (states**2) @ weights / weights.sum()
    return density @ values


for kT in (0.04, 0.3, 1.0, 2.0):
    numeric = grid_average(E0 + g1 * u + 0.5 * g2 * u**2, kT)
    assert abs(numeric - (E0 + A * coth(w / (2 * kT)))) < 1e-7
    # a quartic term in the gap gives three times the squared variance
    variance = coth(w / (2 * kT)) / (2 * M * w)
    assert abs(grid_average(u**4, kT) / (3 * variance**2) - 1) < 1e-6
assert abs(grid_average(E0 + 0.5 * g2 * u**2, 0.02) - (E0 + A)) < 1e-7


# Explicit sum over oscillator levels, usable at high temperature
def level_sum_gap(kT):
    n = np.arange(int(45 * kT / w) + 60)
    weights = np.exp(-n * w / kT)
    u2 = np.sum(weights * (n + 0.5)) / weights.sum() / (M * w)
    return E0 + 0.5 * g2 * u2


def tangent_intercept(gap, T):
    h = 1e-3 * T
    return gap(T) - T * (gap(T + h) - gap(T - h)) / (2 * h)


for kT in (0.15, 0.5, 2.0, 50.0):
    x = w / (2 * kT)
    predicted = A * (coth(x) - x / np.sinh(x)**2)
    found = tangent_intercept(level_sum_gap, kT) - E0
    assert abs(found - predicted) < 1e-4 * abs(A)
miss_50 = tangent_intercept(level_sum_gap, 50.0) - E0
miss_100 = tangent_intercept(level_sum_gap, 100.0) - E0
assert abs(miss_50 / (g2 / (12 * M * 50.0)) - 1) < 2e-3
assert abs(miss_50 / miss_100 - 2) < 5e-3      # intercept error dies as 1/T

# Classical Boltzmann average gives the asymptote itself
kT = 50.0
sigma = np.sqrt(kT / (M * w**2))


def boltzmann(s):
    return np.exp(-0.5 * M * w**2 * s**2 / kT)


norm = quad(boltzmann, -12 * sigma, 12 * sigma)[0]
classical = quad(lambda s: (E0 + 0.5 * g2 * s**2) * boltzmann(s),
                 -12 * sigma, 12 * sigma)[0] / norm
assert abs(classical - (E0 + 2 * A * kT / w)) < 1e-7
residue = level_sum_gap(kT) - classical
assert abs(residue / (A * w / (6 * kT)) - 1) < 1e-3

# Thermal strain from free-energy minimisation follows the oscillator energy
stiffness, gruneisen = 1.0e4, 2.0
for kT in (0.1, 0.5, 2.0):
    def free_energy(v):
        freq = w * (1 - gruneisen * v)
        return 0.5 * stiffness * v**2 + kT * np.log(2 * np.sinh(freq / (2 * kT)))
    best = minimize_scalar(free_energy, bounds=(-0.01, 0.01), method="bounded",
                           options={"xatol": 1e-11})
    strain = gruneisen * 0.5 * w * coth(w / (2 * kT)) / stiffness
    # tolerance covers the second-order terms in strain
    assert abs(best.x / strain - 1) < 5e-3

# Edge coupled through the oscillator (frequency 1) to a state Delta above it
Delta, g, nb = 3.37, 0.003, 30
lower = np.diag(np.sqrt(np.arange(1, nb)), 1)
number = np.diag(np.arange(nb, dtype=float))
H2 = (np.kron(np.diag([0.0, Delta]), np.eye(nb)) + np.kron(np.eye(2), number)
      + g * np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), lower + lower.T))
energy, vectors = np.linalg.eigh(H2)
occ = np.arange(6)
shift = np.array([energy[np.argmax(np.abs(vectors[n]))] - n for n in occ])
second_order = -g**2 * ((occ + 1) / (Delta + 1) + occ / (Delta - 1))
assert np.allclose(shift, second_order, rtol=1e-3, atol=0)
per_quantum, at_zero = np.polyfit(occ, shift, 1)
constant_left = at_zero - 0.5 * per_quantum    # high T: mean n -> kT/w - 1/2
assert abs(constant_left / (g**2 / (Delta**2 - 1)) - 1) < 1e-2

# Polar coupling to a parabolic band: emission and absorption integrals
emission = 2 / np.pi * quad(lambda q: 1 / (q**2 + 1), 0, np.inf)[0]
absorption = 2 / np.pi * (
    quad(lambda q: 1 / (q + 1), 0, 2, weight="cauchy", wvar=1)[0]
    + quad(lambda q: 1 / (q**2 - 1), 2, np.inf)[0])
assert abs(emission - 1) < 1e-8 and abs(absorption) < 1e-8
# shift/(alpha*w) = -[(n+1)*emission + n*absorption]; intercept at n = -1/2
polar_factor = -(0.5 * emission - 0.5 * absorption)

# ---------- worked example: rough values in the regime of PbTe ----------
kB = const.k / const.e                                        # eV/K
hbar2_u = const.hbar**2 / (const.atomic_mass * const.e) * 1e20  # eV A^2 u
bare, quantum, mass, curvature = 0.165, 0.010, 79.0, 12.0
u2_zero = hbar2_u / (2 * mass * quantum)
shift0 = 0.5 * curvature * u2_zero
theta = quantum / kB
slope = 2 * shift0 / theta


def gap(T):
    return bare + shift0 * coth(theta / (2 * T))


print("Rough inputs, regime of PbTe:")
print(f"bare gap E0 = {bare:.3f} eV")
print(f"oscillator quantum = {quantum:.3f} eV")
print(f"oscillator mass = {mass:.0f} u (atomic mass units)")
print(f"gap curvature g2 = {curvature:.1f} eV/angstrom^2")
print("Results of the one-oscillator model:")
print(f"Einstein temperature = {theta:.1f} K")
print(f"zero-point rms displacement = {np.sqrt(u2_zero):.4f} angstrom")
print(f"zero-point shift A = {shift0:.5f} eV = {1e3 * shift0:.2f} meV")
print(f"gap at T = 0, E0 + A = {bare + shift0:.5f} eV")
print(f"asymptote slope = {slope:.4e} eV/K")
for T in (100.0, 200.0, 300.0, 400.0):
    print(f"T = {T:.0f} K: gap {gap(T):.5f}, asymptote {bare + slope * T:.5f}, "
          f"tangent intercept {tangent_intercept(gap, T):.5f} eV")
T_room = 300.0
room_miss = tangent_intercept(gap, T_room) - bare
room_formula = curvature * hbar2_u / (12 * mass * kB * T_room)
print(f"tangent error at 300 K: full {room_miss:.5f} eV, "
      f"leading term {room_formula:.5f} eV")
assert abs(room_miss / room_formula - 1) < 0.03
window = np.linspace(200.0, 400.0, 21)
fit_slope, fit_intercept = np.polyfit(window, gap(window), 1)
print(f"line fit 200-400 K: intercept {fit_intercept:.5f} eV, "
      f"slope {fit_slope:.4e} eV/K")
print(f"A estimated from that fit, E(0) - intercept = "
      f"{bare + shift0 - fit_intercept:.5f} eV")

print("Neglected effects, from rough inputs:")
expansion, gap_volume, gamma = 6.0e-5, 3.0, 2.0
slope_exp = expansion * gap_volume
shift_exp = slope_exp * theta / 2
print(f"volume expansion = {expansion:.1e} 1/K; dE/dlnV = {gap_volume:.1f} eV")
print(f"expansion slope = {slope_exp:.2e} eV/K, "
      f"{100 * slope_exp / slope:.0f} % of the model slope")
print(f"zero-point shift from expansion = {shift_exp:.4f} eV")
print(f"gap at T = 0 with expansion = {bare + shift0 + shift_exp:.4f} eV")


def softened_gap(T):
    factor = 1 - gamma * expansion * T
    return bare + shift0 / factor * coth(theta * factor / (2 * T))


soft_miss = tangent_intercept(softened_gap, T_room) - tangent_intercept(gap, T_room)
soft_rate = gamma * expansion
soft_formula = -2 * slope * soft_rate * T_room**2 / (1 - soft_rate * T_room)**3
assert abs(soft_miss / soft_formula - 1) < 1e-2
print(f"Grueneisen parameter = {gamma:.1f}")
print(f"softening moves the 300 K tangent intercept by {soft_miss:.4f} eV")

eps_fast, eps_static, m_eff, polar_quantum = 33.0, 400.0, 0.05, 0.014
hartree = const.physical_constants["Hartree energy in eV"][0]
alpha = (1 / eps_fast - 1 / eps_static) * np.sqrt(m_eff * hartree / (2 * polar_quantum))
print(f"permittivities = {eps_fast:.0f} (fast), {eps_static:.0f} (static)")
print(f"band mass = {m_eff:.2f} electron masses; "
      f"polar quantum = {polar_quantum:.3f} eV")
print(f"polar coupling alpha = {alpha:.3f}")
print(f"polar constant left in gap intercept, two edges = "
      f"{2 * polar_factor * alpha * polar_quantum:.4f} eV")

second_gap = 0.36
T_cross = brentq(lambda T: bare + (shift0 + shift_exp) * coth(theta / (2 * T))
                 - second_gap, 50.0, 2000.0)
print(f"gap to second valence band, held fixed = {second_gap:.2f} eV")
print(f"without softening, second valence band takes over near {T_cross:.0f} K")
print("checks complete")
```

It prints:

```
Rough inputs, regime of PbTe:
bare gap E0 = 0.165 eV
oscillator quantum = 0.010 eV
oscillator mass = 79 u (atomic mass units)
gap curvature g2 = 12.0 eV/angstrom^2
Results of the one-oscillator model:
Einstein temperature = 116.0 K
zero-point rms displacement = 0.0514 angstrom
zero-point shift A = 0.01587 eV = 15.87 meV
gap at T = 0, E0 + A = 0.18087 eV
asymptote slope = 2.7358e-04 eV/K
T = 100 K: gap 0.19536, asymptote 0.19236, tangent intercept 0.17088 eV
T = 200 K: gap 0.22124, asymptote 0.21972, tangent intercept 0.16804 eV
T = 300 K: gap 0.24810, asymptote 0.24708, tangent intercept 0.16704 eV
T = 400 K: gap 0.27520, asymptote 0.27443, tangent intercept 0.16653 eV
tangent error at 300 K: full 0.00204 eV, leading term 0.00205 eV
line fit 200-400 K: intercept 0.16716 eV, slope 2.6993e-04 eV/K
A estimated from that fit, E(0) - intercept = 0.01371 eV
Neglected effects, from rough inputs:
volume expansion = 6.0e-05 1/K; dE/dlnV = 3.0 eV
expansion slope = 1.80e-04 eV/K, 66 % of the model slope
zero-point shift from expansion = 0.0104 eV
gap at T = 0 with expansion = 0.1913 eV
Grueneisen parameter = 2.0
softening moves the 300 K tangent intercept by -0.0066 eV
permittivities = 33 (fast), 400 (static)
band mass = 0.05 electron masses; polar quantum = 0.014 eV
polar coupling alpha = 0.194
polar constant left in gap intercept, two edges = -0.0027 eV
gap to second valence band, held fixed = 0.36 eV
without softening, second valence band takes over near 427 K
checks complete
```
